\section{Electric-field enhancement of dopant diffusion}

A gradient of ionised dopants sets up an electric field, and this field acts back on the dopants. For a singly ionised donor of concentration $C$ the resulting flux is
\begin{equation}
J=-hD\,\frac{dC}{dx},\qquad h=1+\frac{C}{\sqrt{C^2+4n_i^2}},\qquad 1\le h<2 .
\label{eq:result}
\end{equation}
Here $D$ is the donor's diffusion coefficient without a field and $n_i$ is the intrinsic carrier density at the diffusion temperature. This page derives \eqref{eq:result}, shows that a singly ionised acceptor has the same $h$, and evaluates the result for a model of Si donors in GaAs.

\subsection{Conventions}

The problem is one-dimensional. A positive flux $J$ runs towards $+x$ and counts atoms per area and time. The elementary charge is $e>0$, so a donor ion carries $+e$ and an electron $-e$. The electrostatic potential is $\phi$, and the field is $E=-d\phi/dx$. The electron and hole densities are $n$ and $p$, the temperature is $T$, and $k$ is Boltzmann's constant. The abbreviation
\begin{equation}
s=\sqrt{C^2+4n_i^2}
\label{eq:s}
\end{equation}
is used throughout.

\subsection{Premises}

\begin{enumerate}
\item The temperature is uniform. The energy gap and the effective densities of states are uniform too, so $n_i>0$ does not depend on $x$.
\item $C$ counts Si atoms that act as donors. Each carries the charge $+e$, and no other dopant or charged defect enters the charge balance.
\item The donors are dilute: apart from the electrostatic energy, their chemical potential depends on position through $kT\ln C$.
\item The donor flux is proportional to the gradient of the donor's electrochemical potential. The coefficient $D$ may depend on the local concentration.
\item Electrons and holes follow Boltzmann statistics and share one Fermi level, which is constant across the profile at each instant.
\item The crystal is locally neutral.
\end{enumerate}

\subsection{Step 1: the flux of an ion in a field}

By premise 3 the electrochemical potential of a donor ion is
\begin{equation}
\tilde\mu=\mu_0+kT\ln\frac{C}{C_*}+e\phi ,
\label{eq:mu}
\end{equation}
where $\mu_0$ is uniform and $C_*$ is a fixed reference concentration. Premise 4 reads
\begin{equation}
J=-\frac{DC}{kT}\,\frac{d\tilde\mu}{dx}.
\label{eq:linear}
\end{equation}
The prefactor is chosen so that $D$ has its usual meaning. To see this, differentiate \eqref{eq:mu}:
\begin{equation}
\frac{d\tilde\mu}{dx}=\frac{kT}{C}\frac{dC}{dx}+e\frac{d\phi}{dx}
=\frac{kT}{C}\frac{dC}{dx}-eE .
\end{equation}
Insertion into \eqref{eq:linear} gives
\begin{equation}
J=-D\frac{dC}{dx}+\frac{eD}{kT}\,CE .
\label{eq:driftdiff}
\end{equation}
For $E=0$ this is Fick's first law with coefficient $D$. The second term is the drift flux. It equals $C$ times the drift velocity $eDE/kT$, so the ion mobility is $eD/kT$, which is the Einstein relation.

No derivative of $D$ was taken. Equation \eqref{eq:driftdiff} therefore holds with the local value of $D$ when $D$ varies along the profile.

\subsection{Step 2: the field from the electron density}

The potential shifts the conduction-band edge to $E_c=E_{c0}-e\phi$, with $E_{c0}$ uniform, because an electron has the charge $-e$. With Boltzmann statistics and the Fermi level $E_F$,
\begin{equation}
n=N_c\exp\!\left(\frac{E_F-E_{c0}+e\phi}{kT}\right),
\label{eq:boltz}
\end{equation}
where $N_c$ is the effective density of states. By premises 1 and 5 the potential is the one quantity in the exponent that varies with $x$, and $N_c$ is uniform. Taking the logarithm and differentiating gives
\begin{equation}
\frac{d\ln n}{dx}=\frac{e}{kT}\frac{d\phi}{dx},
\end{equation}
and therefore
\begin{equation}
E=-\frac{kT}{e}\,\frac{d\ln n}{dx}.
\label{eq:field}
\end{equation}

The sign can be checked on a profile in which $n$ falls towards $+x$. Then $d\ln n/dx<0$ and $E>0$. The field pulls electrons towards $-x$, against their tendency to spread, and pushes positive donors towards $+x$.

Insert \eqref{eq:field} into \eqref{eq:driftdiff}. The factors $kT$ and $e$ cancel:
\begin{equation}
J=-D\left(\frac{dC}{dx}+C\,\frac{d\ln n}{dx}\right).
\label{eq:pair}
\end{equation}
What remains is to express $n$ by $C$.

\subsection{Step 3: the electron density from neutrality}

The valence-band edge shifts by the same $-e\phi$, so the hole density contains the factor $\exp(-e\phi/kT)$. In the product $np$ this factor cancels the one in \eqref{eq:boltz}, and so does the Fermi level. The product is therefore uniform and equal to its value in undoped material:
\begin{equation}
np=n_i^2 .
\label{eq:massaction}
\end{equation}
Neutrality balances donors and holes against electrons:
\begin{equation}
C+p-n=0 .
\label{eq:neutral}
\end{equation}
Replace $p$ by $n_i^2/n$ and multiply by $-n$:
\begin{equation}
n^2-Cn-n_i^2=0 .
\end{equation}
The product of the two roots is $-n_i^2<0$, so one root is positive and the other negative. A density is positive, hence
\begin{equation}
n=\frac{C}{2}+\sqrt{\frac{C^2}{4}+n_i^2}=\frac{C+s}{2}.
\label{eq:n}
\end{equation}
From \eqref{eq:neutral} the hole density is $p=n-C=(s-C)/2$. Adding the two densities gives $n+p=s$, so $s$ is the total carrier density.

\subsection{Step 4: the logarithmic derivative}

From \eqref{eq:s}, $ds/dC=C/s$. Differentiating \eqref{eq:n} gives
\begin{equation}
\frac{dn}{dC}=\frac12\left(1+\frac{C}{s}\right)=\frac{s+C}{2s}=\frac{n}{s}.
\label{eq:dndC}
\end{equation}
Division by $n$ leaves
\begin{equation}
\frac{d\ln n}{dC}=\frac1s .
\label{eq:dlnn}
\end{equation}
Since $n_i$ is uniform, $n$ depends on $x$ through $C$, and the chain rule gives
\begin{equation}
\frac{d\ln n}{dx}=\frac1s\frac{dC}{dx},\qquad
E=-\frac{kT}{e}\,\frac{1}{s}\,\frac{dC}{dx}.
\label{eq:fieldC}
\end{equation}

\subsection{Step 5: the enhancement factor}

Put the first part of \eqref{eq:fieldC} into \eqref{eq:pair}:
\begin{equation}
J=-D\left(1+\frac{C}{s}\right)\frac{dC}{dx}.
\end{equation}
The bracket is $h$, which proves the flux law in \eqref{eq:result}. The 1 comes from diffusion and $C/s$ from drift, so $C/s$ is the ratio of the drift flux to the diffusion flux. With the carrier densities from Step 3,
\begin{equation}
h=\frac{s+C}{s}=\frac{2n}{n+p}.
\label{eq:hnp}
\end{equation}

\subsection{Bounds and limits}

For $C\ge0$ and $n_i>0$ the root obeys $s>C$. Thus $0\le C/s<1$ and $1\le h<2$. The lower bound is reached at $C=0$. The upper bound is approached but not reached at finite $C$. Between them $h$ rises steadily, because
\begin{equation}
\frac{dh}{dC}=\frac1s-\frac{C}{s^2}\,\frac{C}{s}=\frac{s^2-C^2}{s^3}=\frac{4n_i^2}{s^3}>0 .
\label{eq:dh}
\end{equation}
Expanding the root gives the leading behaviour at both ends:
\begin{equation}
h\simeq1+\frac{C}{2n_i}\quad(C\ll n_i),\qquad
h\simeq2-\frac{2n_i^2}{C^2}\quad(C\gg n_i).
\end{equation}
The scale of the crossover is $n_i$. Setting $C/s=1/2$ gives $4C^2=C^2+4n_i^2$, so $h=3/2$ at $C=2n_i/\sqrt3$.

\subsection{The same factor for an acceptor}

Let $C$ now be the concentration of acceptors of charge $-e$, with the other premises unchanged. Three signs change.

First, neutrality becomes $p-n-C=0$. With $n=n_i^2/p$ this is $p^2-Cp-n_i^2=0$, so $p=(C+s)/2$. By the algebra of Step 4, $d\ln p/dC=1/s$.

Second, the hole density varies as $\exp(-e\phi/kT)$, so the field is
\begin{equation}
E=+\frac{kT}{e}\,\frac{d\ln p}{dx}.
\end{equation}

Third, the drift term in \eqref{eq:driftdiff} changes sign with the charge of the ion:
\begin{equation}
J=-D\frac{dC}{dx}-\frac{eD}{kT}CE
=-D\left(1+\frac{C}{s}\right)\frac{dC}{dx}.
\end{equation}
The field points the other way, but so does the force on an ion in a given field. The two reversals cancel, and $h$ is the same function of $C$ and $n_i$.

\subsection{Using $h$ in the diffusion equation}

Return to donors. If no donors are created or lost, conservation gives
\begin{equation}
\frac{\partial C}{\partial t}=-\frac{\partial J}{\partial x}
=\frac{\partial}{\partial x}\left(hD\,\frac{\partial C}{\partial x}\right).
\label{eq:ficktwo}
\end{equation}
The factor $h$ stays inside the outer derivative because it varies with $C$. For uniform $D$, the product rule and \eqref{eq:dh} give
\begin{equation}
\frac{\partial C}{\partial t}=D\left[h\,\frac{\partial^2C}{\partial x^2}
+\frac{4n_i^2}{s^3}\left(\frac{\partial C}{\partial x}\right)^2\right].
\end{equation}

A compact form follows from \eqref{eq:dndC}. Since $dn/dC=n/s$ and $h=2n/s$, we have $h=2\,dn/dC$ and
\begin{equation}
J=-2D\,\frac{dn}{dx}.
\label{eq:Jn}
\end{equation}
Consider a steady state in a layer of thickness $w$ with uniform $D$, where $C=C_0$ at $x=0$ and $C=0$ at $x=w$. The flux is then constant, and integrating \eqref{eq:Jn} across the layer gives
\begin{equation}
J=\frac{2D}{w}\bigl[n(C_0)-n_i\bigr]
=\frac{D}{w}\left(C_0+\sqrt{C_0^2+4n_i^2}-2n_i\right).
\end{equation}

\subsection{A consistency check on neutrality}

Neutrality gave a field that varies with position. By Poisson's equation such a field requires a charge density $\rho=\varepsilon\,dE/dx$, where $\varepsilon$ is the permittivity, taken as uniform. Comparing $\rho$ with the donor charge $eC$ tests premise 6.

Take the profile $C\propto\exp(-x/L)$, for which $dC/dx=-C/L$. Equation \eqref{eq:fieldC} becomes
\begin{equation}
E=\frac{kT}{eL}\,\frac{C}{s}.
\label{eq:Eexp}
\end{equation}
The derivative of $C/s$ with respect to $C$ is $4n_i^2/s^3$, by \eqref{eq:dh}. Therefore
\begin{equation}
\frac{\rho}{eC}=-\frac{\varepsilon kT}{e^2L^2}\,\frac{4n_i^2}{s^3}
=-\left(\frac{\lambda}{L}\right)^2\left(\frac{2n_i}{s}\right)^3,
\qquad \lambda^2=\frac{\varepsilon kT}{2e^2n_i}.
\label{eq:rho}
\end{equation}
The length $\lambda$ is the intrinsic Debye length. Because $s\ge2n_i$, the magnitude of the ratio is at most $(\lambda/L)^2$ everywhere on this profile. The neutral solution is thus consistent with Poisson's equation, to this fraction of the donor charge, when $L\gg\lambda$.

\subsection{Numerical illustration: Si donors in GaAs}

The diffusion temperature is 1123 K. Consider a point where the donor concentration is 6 × 10¹⁷ cm$^{-3}$ on an exponential profile with decay length $L=$ 100 nm, falling towards $+x$. The model uses an assumed intrinsic density $n_i=$ 2 × 10¹⁷ cm$^{-3}$ and an assumed diffusion coefficient $D=$ 10⁻¹⁵ cm$^2$/s at this point. For the neutrality check it also assumes that the static dielectric constant of GaAs compiled for 300 K, 12.87 (Rakita 2019), applies at the diffusion temperature. The results below are those of this model.

\textbf{Carriers.} Equation \eqref{eq:s} gives $s=$ 7.21 × 10¹⁷ cm$^{-3}$. From \eqref{eq:n}, $n=$ 6.61 × 10¹⁷ cm$^{-3}$, and from \eqref{eq:massaction}, $p=$ 6.06 × 10¹⁶ cm$^{-3}$.

\textbf{Field.} Equation \eqref{eq:Eexp} gives $E=$ 8.05 kV/cm, directed towards $+x$.

\textbf{Neutrality.} The intrinsic Debye length is 13.1 nm. The charge required by Poisson's equation is 0.29\% of the donor charge at this point, and at most 1.7\% anywhere on the profile.

\textbf{Flux.} Diffusion alone carries 6.00 × 10⁷ cm$^{-2}$\,s$^{-1}$, and drift adds 4.99 × 10⁷ cm$^{-2}$\,s$^{-1}$. The total is 1.10 × 10⁸ cm$^{-2}$\,s$^{-1}$ towards $+x$. The enhancement factor, which does not depend on the assumed $D$, is
\begin{equation}
h=1+\frac{C}{\sqrt{C^2+4n_i^2}}=1.83.
\end{equation}